Sound transmission through a quarter-wave superlattice at its stop-band centre

**Problem**

A superlattice consists of N bilayers AB. A longitudinal sound wave of frequency f arrives at normal incidence, meeting the layers in the order A, B, A, B and so on. The half-spaces in front of the stack and behind it are both made of A. Each layer is a quarter of a wavelength thick at the frequency f0, measured with the sound speed of that layer.

Treat both materials as linear elastic continua without absorption. The interfaces are flat and perfectly bonded, and the wave stays coherent across the stack. The acoustic impedance is Z = ρv, with ρ the density and v the sound speed, and r = Z_B/Z_A.

(a) Find the fraction T of the incident energy flux that is transmitted at f = f0.

(b) Evaluate it for N = 10 and these round model parameters: ρ_A = 5000 kg/m³, v_A = 5000 m/s, ρ_B = 7500 kg/m³, v_B = 4000 m/s, f0 = 0.5 THz.

(c) What would T be if the reflected waves added in energy instead of in amplitude?

**Hints**

1. Displacement u and stress s are both continuous at a bonded interface. Follow their ratio rather than the separate waves.

2. Across a quarter-wave layer the phase factor exp(ikd) equals i. See what this does to the ratio s/u, starting from the back of the stack, where there is only an outgoing wave.

3. Without absorption, the transmitted flux follows from the reflected one.

4. For (c), the net energy flux is the same in every layer. Use it to eliminate the backward flux.

**Solution of (a)**

*Waves and flux.* With time dependence exp(−iωt), ω = 2πf, and stiffness C = ρv², the equations of motion are

s = C du/dx,  ds/dx = −ρω²u.

In a uniform layer they give waves exp(±ikx) with k = ω/v. For a forward wave s = iCku. Since Ck = ρv²·ω/v = ωZ,

s = iωZu (forward),  s = −iωZu (backward).

The material on the left does work on the material on its right at the rate −s ∂u/∂t per unit area. Its time average is

J = −½ Re[s(−iωu)*] = ½ω Im(s u*).

For forward and backward amplitudes a and b, u = a + b and s = iωZ(a − b), so

J = ½ω²Z(|a|² − |b|²),

because the cross terms ab* − ba* are purely imaginary and drop out. J does not depend on x: the derivative of Im(s u*) is Im(−ρω²|u|² + |s|²/C), which is zero. Continuity of u and s carries J unchanged through each interface.

*One quarter-wave layer.* Define the load impedance at any plane as

Z_L = s/(iωu).

It is continuous at interfaces because s and u are. Take a layer of impedance Z_q with its front at x = 0 and its back at x = d, where kd = π/2. At the front,

u(0) = a + b,  s(0) = iωZ_q(a − b).

At the back the forward wave has gained the factor i and the backward wave the factor −i:

u(d) = i(a − b) = s(0)/(ωZ_q),

s(d) = iωZ_q(ia + ib) = −ωZ_q u(0).

Displacement and stress have exchanged roles. Dividing,

Z_L(d) = s(d)/[iωu(d)] = −ωZ_q² u(0)/[i s(0)] = Z_q² · iωu(0)/s(0) = Z_q²/Z_L(0).

Hence Z_L(0) = Z_q²/Z_L(d): a quarter-wave layer inverts the load behind it.

*The whole stack.* Let the load behind one bilayer be Z_L. In front of its B layer the load is Z_B²/Z_L. In front of its A layer it is

Z_A²/(Z_B²/Z_L) = Z_L Z_A²/Z_B² = Z_L/r².

Each bilayer divides the load by r². Behind the stack there is only a forward wave in A, so the load there is Z_A. At the front of the stack it is therefore

Z_in = Z_A r^(−2N).

*Reflection and transmission.* In the front half-space, Z_in = Z_A(a − b)/(a + b). Solving for the displacement reflection amplitude gives

b/a = (Z_A − Z_in)/(Z_A + Z_in) = (1 − r^(−2N))/(1 + r^(−2N)).

Multiply numerator and denominator by r^N = exp(N ln r):

b/a = (r^N − r^(−N))/(r^N + r^(−N)) = tanh(N ln r).

The reflected energy fraction is the square of this. Conservation of J then gives

T = 1 − tanh²(N ln r) = 1/cosh²(N ln r) = 4r^(2N)/(1 + r^(2N))².

If both half-spaces are made of B instead, the load at the back is Z_B and Z_in = Z_B r^(−2N). The reference impedance in front is also Z_B, so T is the same. Replacing r by 1/r changes the sign of b/a but not T.

*Limits.* For r = 1 the stack is acoustically invisible and T = 1, even if the densities and speeds differ separately. For N|ln r| ≪ 1, T ≈ 1 − (N ln r)²: the reflected energy grows as N², since amplitudes are being added. For a thick stack with r > 1, 1 can be neglected beside r^(2N), and

T ≈ 4r^(−2N).

**Solution of (b)**

The impedances are

Z_A = 5000 × 5000 = 2.5 × 10⁷ kg/(m² s),

Z_B = 7500 × 4000 = 3.0 × 10⁷ kg/(m² s),

so r = 1.2. The thickness v/(4f0) is 2.5 nm for A and 2.0 nm for B; ten periods of 4.5 nm make 45 nm. Then

N ln r = 10 × 0.18232 = 1.8232,

cosh(1.8232) = 3.1766,

T = 1/3.1766² = 0.0991.

About 10 percent of the energy passes and 90 percent is reflected. The load presented to the incoming wave is only r^(−20) = 0.026 times Z_A, so the front of the stack behaves nearly like a free surface: the stress there is small and the displacement is reflected with amplitude +0.949.

The thick-stack formula gives 4/38.34 = 10.4 percent, about 5 percent above the full result in relative terms. The factor 4 matters: r^(−2N) alone would give 2.6 percent.

The dependence on N at this impedance ratio is:

- N = 1: 96.75 percent
- N = 5: 47.9 percent
- N = 10: 9.91 percent
- N = 15: 1.67 percent
- N = 20: 0.27 percent

**Solution of (c)**

*Counting interfaces.* The first A layer merges with the front half-space, so the stack has 2N real interfaces, here 20. At a single interface between A and B, the matching used above, with Z_in replaced by the impedance of the far side, gives a reflection amplitude of magnitude (r − 1)/(r + 1). The reflected energy fraction is

R1 = [(r − 1)/(r + 1)]² = (0.2/2.2)² = 0.00826,

less than one percent.

*Energy balance.* Number the regions between interfaces j = 0, 1, …, 2N. Let F_j and B_j be the forward and backward energy fluxes in region j, with F_0 = 1 incident and B_2N = 0 behind the stack. If phases play no part, the forward flux beyond an interface is what passes from the left plus what is reflected from the right:

F_(j+1) = (1 − R1)F_j + R1 B_(j+1).

The net flux F_j − B_j is the same everywhere and equals the transmitted fraction T_inc. Insert B_(j+1) = F_(j+1) − T_inc and collect terms:

(1 − R1)F_(j+1) = (1 − R1)F_j − R1 T_inc,

F_(j+1) = F_j − T_inc R1/(1 − R1).

The forward flux falls by equal steps. After 2N steps it must equal T_inc, because nothing returns from behind:

1 − 2N T_inc R1/(1 − R1) = T_inc,

T_inc = 1/[1 + 2N R1/(1 − R1)].

Since 1 − R1 = 4r/(r + 1)², the ratio R1/(1 − R1) is (r − 1)²/(4r) = 0.04/4.8 = 0.00833. Thus

T_inc = 1/(1 + 20 × 0.00833) = 0.857.

Without phase relations the stack would pass 86 percent instead of 10.

*Why the coherent reflection is strong.* For r > 1 the displacement reflection amplitude is negative on going from A to B and positive on going from B to A. (The sign +0.949 in (b) refers to the front of the first A layer, whose round trip adds a phase π; at the first A/B interface the amplitude is −0.949.) Each further quarter-wave layer adds a round-trip phase π, which is another change of sign. The two alternations cancel, so all singly reflected waves return in phase. A wave reflected at the j-th interface has crossed the j − 1 interfaces before it once in each direction, and each such pair of crossings multiplies its amplitude by [2/(1 + r)][2r/(1 + r)] = 1 − R1. The singly reflected waves therefore add up to 0.0909 × [1 − (1 − R1)^20]/R1 = 1.68 times the incident amplitude, which is impossible as a final answer; multiple reflections cannot be neglected. The result of (a), which contains all of them, is tanh(1.8232) = 0.949. It cannot be reached by adding terms in order of the number of reflections: for this stack the terms for 1, 3, 5 and 7 reflections are 1.68, −1.59, +1.88 and −2.25, and the series diverges.

*Range of the result.* The wavelengths at f0 are 10 nm in A and 8 nm in B. The continuum description requires them to be long compared with the atomic spacing. Here this holds only roughly: a nearest-neighbour mass-spring chain with the same densities, sound speeds and layer thicknesses gives T = 0.102 at f0 for a spacing of 0.25 nm and 0.114 for 0.5 nm, instead of 0.0991. Absorption would break the step T = 1 − |b/a|², and rough interfaces or unequal layers would disturb the phases. At oblique incidence the phase across a layer changes, and longitudinal and transverse waves can mix. Nor does 90 percent reflection of this one wave mean a 90 percent reduction of heat conduction, which involves phonons of many frequencies and directions.

**Variation 1: different half-spaces**

*Keep A in front, but put B behind the same stack. What is T at f0?*

The load at the back is now Z_B = rZ_A, and each bilayer still divides it by r²:

Z_in = Z_B r^(−2N) = Z_A r^(−(2N−1)).

The exponent 2N has become 2N − 1, so N is replaced by N − ½:

T = 1/cosh²[(N − ½) ln r].

For N = 10 and r = 1.2 this is 11.8 percent instead of 9.9. The last B layer has merged with the half-space behind it, leaving 19 interfaces. The surroundings must therefore be stated along with the number of bilayers.

**Variation 2: frequencies away from f0**

*Return to A on both sides. How wide is the stop band, and what is T at its edges?*

Both layers have the same phase thickness θ = πf/(2f0). Write c = cos θ, σ = sin θ and w = s/(ωZ_A). The waves in a layer of impedance Z give

u(d) = c u(0) + (Z_A/Z)σ w(0),

w(d) = −(Z/Z_A)σ u(0) + c w(0).

Applying this first to A and then to B gives the matrix P of one bilayer, with determinant 1 and elements

P11 = c² − σ²/r,  P12 = cσ(1 + 1/r),

P21 = −cσ(1 + r),  P22 = c² − rσ².

Its eigenvalues are exp(±iφ), where φ is the Bloch phase per period and half the trace is

cos φ = c² − ½(r + 1/r)σ².

Every 2 × 2 matrix obeys its own characteristic equation, here P² = 2 cos φ P − 1. Repeated use gives

P^N = U_N P − U_(N−1),  U_N = sin(Nφ)/sin φ,

since U_(N+1) = 2 cos φ U_N − U_(N−1).

Let M = P^N and let the outgoing wave be u = t, w = it. The inverse of M gives the state at the front:

u = (M22 − iM12)t,  w = (−M21 + iM11)t.

There u = a + b and w = i(a − b), so b = ½(u + iw) and

|b/t|² = ¼[(M22 − M11)² + (M12 + M21)²].

The term −U_(N−1) multiplies the unit matrix, so it cancels from the first bracket and does not enter the second. What remains is U_N times

P22 − P11 = −(r − 1/r)σ²,  P12 + P21 = −(r − 1/r)cσ.

The sum of their squares is (r − 1/r)²σ²(σ² + c²) = (r − 1/r)²σ². Flux conservation, |a|² = |b|² + |t|², then gives

1/T = |a/t|² = 1 + ¼(r − 1/r)² sin²θ · sin²(Nφ)/sin²φ.

In an infinite superlattice waves are evanescent where cos φ < −1. The edges of this gap, at cos φ = −1, satisfy

cos²θ = [½(r + 1/r) − 1]/[½(r + 1/r) + 1] = [(r − 1)/(r + 1)]².

For r > 1 the full width is therefore

Δf/f0 = (4/π) arcsin[(r − 1)/(r + 1)] = 0.116.

The gap runs from 0.471 to 0.529 THz. At an edge φ = π, where U_N² has the limit N², and sin²θ = 4r/(r + 1)². Hence

1/T = 1 + N²(r − 1)²/r = 1 + 100 × 0.04/1.2 = 4.33,

so T = 23 percent.

Inside the gap φ = π + iκ, with cosh κ = ½(r + 1/r)σ² − c², and U_N² = sinh²(Nκ)/sinh²κ. Both κ and this ratio grow with σ² for N ≥ 2, so T is smallest at σ = 1, the centre. There κ = ln r, and 1/T = 1 + sinh²(N ln r) = cosh²(N ln r), as found in (a).

Numerical values quoted here were computed with a short program.
